# Thermionic Current at the Edge of a Two-Dimensional Semiconductor: a numerical check

```python
"""
Thermionic emission over the edge barrier of a two-dimensional semiconductor.
Result under test, current per unit edge length:
    J = A2 * T**1.5 * exp(-Phi/kT) * (exp(eV/kT) - 1)
    A2 = g * e * sqrt(2*pi*m) * k**1.5 / h**2
Phi: barrier top above the metal Fermi level; m: band mass; g = 2: spin;
T: temperature; V: forward bias; k, h, e: Boltzmann, Planck, charge.
Internal units are eV and nm; currents are in A/m (2D) or A/m^2 (3D).
The reference side integrates velocity times occupation over k space.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

e, h, m0 = const.e, const.h, const.m_e
kB = const.k / e                         # eV/K
hbar = const.hbar / e                    # eV s
H0 = const.hbar**2 / m0 / e * 1e18       # hbar^2/m0 in eV nm^2
e2 = e / (4 * np.pi * const.epsilon_0) * 1e9  # Gaussian e^2 in eV nm

# Example inputs: rough typical values or round model choices
mass, T, Phi, bias = 0.067, 300.0, 0.80, 0.40
width, step, density_cm2 = 8.0, 0.23, 3e11
eps, mobility_cm2 = 12.9, 6000.0
kane_alpha, barrier_drift, breakdown = 0.6, 2e-4, 0.4
H = H0 / mass
kT = kB * T
density = density_cm2 * 1e-14            # nm^-2


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (a + b) / 2 + (b - a) / 2 * x, (b - a) / 2 * w


def prefactor_2d(mass_ratio):
    return 2 * e * np.sqrt(2 * np.pi * mass_ratio * m0) * const.k**1.5 / h**2


def reservoir_flux(dim, temp, top, mu=0.0):
    """Flux with Fermi occupation; energies from the reservoir band bottom."""
    t = kB * temp
    n = 90 if dim == 2 else 60
    kx, wx = gauss(np.sqrt(2 * top / H), np.sqrt(2 * (top + 40 * t) / H), n)
    kmax = np.sqrt(80 * t / H)
    ky, wy = gauss(-kmax, kmax, n)
    if dim == 2:
        energy = H / 2 * (kx[:, None]**2 + ky[None, :]**2)
        total = np.einsum('i,j,ij', wx * H * kx / hbar, wy,
                          expit(-(energy - mu) / t))
    else:
        energy = H / 2 * (kx[:, None, None]**2 + ky[None, :, None]**2
                          + ky[None, None, :]**2)
        occupation = expit(-(energy - mu) / t)
        total = (wx * H * kx / hbar) @ ((occupation @ wy) @ wy)
    return 2 * e * total / (2 * np.pi)**dim * 1e9**(dim - 1)


def metal_flux(temp, barrier, depth=5.0):
    """Metal electrons of free mass; energy and ky conserved at the edge."""
    t = kB * temp
    kmax = np.sqrt(80 * t / H)
    ky, wy = gauss(-kmax, kmax, 90)
    total_min = depth + barrier + H * ky**2 / 2
    lo = np.sqrt(2 * total_min / H0 - ky**2)
    hi = np.sqrt(2 * (total_min + 40 * t) / H0 - ky**2)
    u, wu = gauss(0, 1, 90)
    kx = lo[:, None] + (hi - lo)[:, None] * u
    energy = H0 / 2 * (kx**2 + ky[:, None]**2) - depth
    inner = (H0 * kx / hbar * expit(-energy / t)) @ wu * (hi - lo)
    return 2 * e * np.dot(wy, inner) / (2 * np.pi)**2 * 1e9


A2 = prefactor_2d(mass)
A3 = 4 * np.pi * mass * m0 * e * const.k**2 / h**3
J0 = A2 * T**1.5 * np.exp(-Phi / kT)
J_bias = J0 * np.expm1(bias / kT)

# Direct flux, with the chemical potential fixed by the sheet density
states = kT / (np.pi * H)
eta = np.log(np.expm1(density / states))
n_check = quad(lambda z: states * expit(eta - z), 0, 60)[0]
assert abs(n_check / density - 1) < 1e-7
top_from_band = Phi + eta * kT
J_direct = reservoir_flux(2, T, top_from_band, eta * kT)
assert abs(J_direct / J0 - 1) < 1e-6
J_metal = metal_flux(T, Phi)
assert abs(J_metal / J0 - 1) < 1e-6
J_net = reservoir_flux(2, T, top_from_band - bias, eta * kT) - J_metal
assert abs(J_net / J_bias - 1) < 1e-6

# Density times injection speed, and degeneracy at fixed sheet density
speed = np.sqrt(const.k * T / (2 * np.pi * mass * m0))
n_top = quad(lambda z: states * expit(-z - Phi / kT), 0, 60)[0] * 1e18
assert abs(e * n_top * speed / J_direct - 1) < 1e-6
J_fixed_n = e * density * 1e18 * speed * np.exp(-top_from_band / kT)
degeneracy_gain = J_direct / J_fixed_n
x = density / states
assert abs(degeneracy_gain / (np.expm1(x) / x) - 1) < 1e-6

# Fermi statistics for a low barrier, where the Boltzmann form must fail
low = 0.02
J_low = reservoir_flux(2, T, low)
fermi = float(-mp.re(mp.polylog(mp.mpf('1.5'), -mp.exp(-low / kT))))
assert abs(J_low / (A2 * T**1.5 * fermi) - 1) < 1e-6
low_ratio = J_low / (A2 * T**1.5 * np.exp(-low / kT))
assert low_ratio < 0.95


# Temperature exponents at fixed barrier
def exponent(flux, barrier):
    ta, tb = 290.0, 310.0
    ratio = np.log(flux(tb) / flux(ta))
    return (ratio + barrier / kB * (1 / tb - 1 / ta)) / np.log(tb / ta)


p2 = exponent(lambda t: reservoir_flux(2, t, Phi), Phi)
p3 = exponent(lambda t: reservoir_flux(3, t, Phi), Phi)
assert abs(p2 - 1.5) < 1e-5 and abs(p3 - 2) < 1e-5
J3 = reservoir_flux(3, T, Phi)
assert abs(J3 / (A3 * T**2 * np.exp(-Phi / kT)) - 1) < 1e-6

# Tilted elliptical band, evaluated at the barrier top
M = np.array([[0.30, 0.15], [0.15, 0.60]])
W = np.linalg.inv(M)
ky, wy = gauss(-np.sqrt(80 * kT * M[1, 1] / H0),
               np.sqrt(80 * kT * M[1, 1] / H0), 100)
q, wq = gauss(0, np.sqrt(80 * kT / (H0 * W[0, 0])), 100)
kx = q[None, :] - W[0, 1] / W[0, 0] * ky[:, None]
KY = ky[:, None]
vx = H0 / hbar * (W[0, 0] * kx + W[0, 1] * KY)
energy = H0 / 2 * (W[0, 0] * kx**2 + 2 * W[0, 1] * kx * KY
                   + W[1, 1] * KY**2)
J_tilt = 2 * e * 1e9 / (2 * np.pi)**2 * (wy @ (vx * np.exp(-energy / kT)) @ wq)
tilt_right = J_tilt / (prefactor_2d(M[1, 1]) * T**1.5)
tilt_wrong = J_tilt / (prefactor_2d(1 / W[1, 1]) * T**1.5)
assert abs(tilt_right - 1) < 1e-6 and abs(tilt_wrong - 1) > 0.03

# Thick film: explicit subband sum must approach the 3D current
film = 2000.0


def film_current(temp):
    n = np.arange(1, 4001)
    levels = H / 2 * (n * np.pi / film)**2
    return (A2 * temp**1.5 * np.exp(-Phi / (kB * temp))
            * np.exp(-levels / (kB * temp)).sum())


film_ratio = film_current(T) / (J3 * film * 1e-9)
film_power = exponent(film_current, Phi)
assert abs(film_ratio - 1) < 0.01 and abs(film_power - 2) < 0.01
wavelength = h / np.sqrt(2 * np.pi * mass * m0 * const.k * T) * 1e9
assert abs(J3 * width * 1e-9 / J_direct / (width / wavelength) - 1) < 1e-6


# Finite well in a box: levels and thermal weight of all higher levels
def well_levels(dx, box):
    n = int(round(box / dx))
    z = -box / 2 + (np.arange(n) + 0.5) * dx
    potential = np.where(abs(z) < width / 2, 0.0, step)
    return eigh_tridiagonal(potential + H / dx**2,
                            -H / (2 * dx**2) * np.ones(n - 1),
                            eigvals_only=True)


def level_sum(levels, temp):
    return np.exp(-(levels - levels[0]) / (kB * temp)).sum()


levels = well_levels(0.05, 60.0)
coarse = well_levels(0.10, 60.0)
bigger = well_levels(0.05, 90.0)


def matching(E):
    k = np.sqrt(2 * E / H)
    kap = np.sqrt(2 * (step - E) / H)
    return k * np.sin(k * width / 2) - kap * np.cos(k * width / 2)


E1_root = brentq(matching, 1e-6, min(0.999 * step, H / 2 * (np.pi / width)**2))
assert abs(E1_root - levels[0]) < 5e-5
mesh_shift = levels[0] - coarse[0]
assert abs(mesh_shift) < 1e-4
subband_gain = level_sum(levels, T)
box_shift = level_sum(bigger, T) - subband_gain
assert abs(box_shift) < 0.01
well_power = exponent(lambda t: A2 * t**1.5 * np.exp(-Phi / (kB * t))
                      * level_sum(levels, t), Phi)

# Arrhenius plots of directly integrated currents
temps = np.linspace(250, 350, 11)
inv = 1 / (kB * temps)
currents = np.array([reservoir_flux(2, t, Phi) for t in temps])
fit_right = -np.polyfit(inv, np.log(currents / temps**1.5), 1)[0]
fit_wrong = -np.polyfit(inv, np.log(currents / temps**2), 1)[0]
assert abs(fit_right - Phi) < 1e-5
assert abs(fit_wrong - (Phi - kT / 2)) < 5e-4
Phi_zero = Phi + barrier_drift * T
drifting = np.array([reservoir_flux(2, t, Phi_zero - barrier_drift * t)
                     for t in temps])
slope, intercept = np.polyfit(inv, np.log(drifting / temps**1.5), 1)
drift_gain = np.exp(intercept) / A2
assert abs(-slope - Phi_zero) < 1e-5
assert abs(drift_gain / np.exp(barrier_drift / kB) - 1) < 1e-3

# Nonparabolic transverse motion, E*(1 + alpha*E) = hbar^2 k^2/(2m)
E1 = levels[0]


def kane_energy(k):
    gamma = E1 * (1 + kane_alpha * E1) + H * k**2 / 2
    return (np.sqrt(1 + 4 * kane_alpha * gamma) - 1) / (2 * kane_alpha)


kane_integral = 2 * quad(lambda k: np.exp(-(kane_energy(k) - E1) / kT), 0, 3)[0]
kane_gain = kane_integral / np.sqrt(2 * np.pi * kT / H)

# Image force plus uniform field: lowering and semiclassical tunnelling
C = e2 / (4 * eps)


def double_action(s, field):
    """Twice the action/hbar at depth s below the rounded barrier top."""
    s = np.atleast_1d(s)
    root = np.sqrt(field * C)
    B = 2 * root + s
    disc = np.sqrt(s**2 + 4 * s * root)
    x1, x2 = 2 * C / (B + disc), (B + disc) / (2 * field)
    half = (x2 - x1) / 2
    th, wt = gauss(-np.pi / 2, np.pi / 2, 300)
    pos = (x1 + x2)[:, None] / 2 + half[:, None] * np.sin(th)
    value = half[:, None]**2 * np.cos(th)**2 * np.sqrt(field / pos)
    return 2 * np.sqrt(2 / H) * (value @ wt)


def tunnel_gain(field, nodes=200):
    x_top = np.sqrt(C / field)
    quantum = np.sqrt(H * 2 * C / x_top**3)
    small = 1e-6
    slope_action = double_action(small, field)[0] / small
    assert abs(slope_action * quantum / (2 * np.pi) - 1) < 0.01
    u, wu = gauss(0, 1, nodes)
    s, ws = 0.5 * u**2, u * wu
    below = np.exp(s / kT) * expit(-double_action(s, field))
    above = np.exp(-s / kT) * expit(2 * np.pi * s / quantum)
    return np.dot(ws, below + above) / kT


field0 = 2 * np.pi * e2 * density / eps   # V/nm
fields = [field0, 5 * field0]
lowering = [2 * np.sqrt(F * C) for F in fields]
for F, drop in zip(fields, lowering):
    grid = np.linspace(0.2, 30, 300001)
    assert abs(np.max(-F * grid - C / grid) + drop) < 1e-6
gains = [tunnel_gain(F) for F in fields]
for F, gain in zip(fields, gains):
    assert abs(tunnel_gain(F, 400) / gain - 1) < 1e-4

# Scattering: free path against the distance of a kT drop in the uniform
# field alone; the image force lengthens the drop from the barrier top
tau = mobility_cm2 * 1e-4 * mass * m0 / e
free_path = np.sqrt(const.k * T / (mass * m0)) * tau * 1e9
drop_length = kT / field0

print(f"Mass: {mass:.3f} m0; temperature: {T:.0f} K")
print(f"Barrier: {Phi:.2f} eV; forward bias: {bias:.2f} V")
print(f"Well width: {width:.1f} nm; confining step: {step:.2f} eV")
print(f"Sheet density: {density_cm2:.1e} cm^-2; permittivity: {eps:.1f}")
print(f"Thermal energy kT: {kT*1e3:.2f} meV")
print(f"Prefactor A2: {A2:.5f} A m^-1 K^-1.5")
print(f"A2*T^1.5: {A2*T**1.5:.2f} A/m = {A2*T**1.5:.2f} uA/um")
print(f"Boltzmann factor: {np.exp(-Phi/kT):.3e}")
print(f"Saturation current: {J0:.3e} A/m = {J0*1e-6:.3e} A/um")
print(f"Forward current: {J_bias:.3e} A/m = {J_bias*1e6:.2f} pA/um")
print(f"Direct semiconductor flux / formula: {J_direct/J0:.8f}")
print(f"Direct metal flux / formula: {J_metal/J0:.8f}")
print(f"Direct net biased current / formula: {J_net/J_bias:.8f}")
print(f"Density above barrier top: {n_top*1e-4:.3e} cm^-2")
print(f"Injection speed: {speed*100:.3e} cm/s")
print(f"Temperature exponent, 2D direct: {p2:.5f}")
print(f"Temperature exponent, 3D direct: {p3:.5f}")
print(f"3D Richardson constant: {A3*1e-4:.3f} A cm^-2 K^-2")
print(f"Thermal wavelength: {wavelength:.2f} nm")
print(f"3D law times well width / 2D law: {width/wavelength:.3f}")
print(f"Film {film:.0f} nm, subband sum / 3D law: {film_ratio:.4f}")
print(f"Film temperature exponent: {film_power:.4f}")
print(f"Low barrier for statistics test: {low*1e3:.0f} meV")
print(f"Low barrier, Fermi / Boltzmann current: {low_ratio:.3f}")
print(f"Tilted band test masses xx, xy, yy: {M[0,0]}, {M[0,1]}, {M[1,1]} m0")
print(f"Tilted band, flux / formula with M_yy: {tilt_right:.6f}")
print(f"Tilted band, flux / formula with 1/W_yy: {tilt_wrong:.4f}")
print(f"Fit range: {temps[0]:.0f} to {temps[-1]:.0f} K")
print(f"Barrier from J/T^1.5 plot: {fit_right:.5f} eV")
print(f"Barrier from J/T^2 plot: {fit_wrong:.5f} eV")
print(f"Barrier drift (rough): {barrier_drift*1e3:.2f} meV/K")
print(f"Drifting barrier, fitted intercept barrier: {-slope:.4f} eV")
print(f"Drifting barrier, prefactor multiplied by: {drift_gain:.2f}")
print(f"Well levels 1 and 2: {E1*1e3:.2f}, {levels[1]*1e3:.2f} meV")
print(f"Level 1 mesh shift, 0.10 to 0.05 nm: {mesh_shift*1e3:.4f} meV")
print(f"All levels / lowest subband current: {subband_gain:.4f}")
print(f"Shift of that ratio, box 60 to 90 nm: {box_shift:.5f}")
print(f"Exponent with all levels, smaller box (grows with box size): {well_power:.3f}")
print(f"Fermi level minus subband bottom: {eta*kT*1e3:.2f} meV")
print(f"Barrier top minus far subband bottom: {top_from_band:.4f} eV")
print(f"Fixed density, Fermi / Boltzmann current: {degeneracy_gain:.3f}")
print(f"Nonparabolicity (rough): {kane_alpha:.1f} 1/eV")
print(f"Nonparabolic / parabolic prefactor: {kane_gain:.4f}")
for F, drop, gain in zip(fields, lowering, gains):
    print(f"Edge field: {F*10:.4f} MV/cm")
    print(f"  image lowering: {drop*1e3:.2f} meV")
    print(f"  current factor from lowering: {np.exp(drop/kT):.2f}")
    print(f"  further semiclassical factor, reflection at metal ignored: {gain:.3f}")
print(f"Mobility (rough): {mobility_cm2:.0f} cm2/Vs")
print(f"Mean free path: {free_path:.1f} nm")
print(f"Distance of kT drop, lower field without image force: {drop_length:.1f} nm")
print(f"Breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Higher edge field / breakdown field: {fields[1]*10/breakdown:.3f}")
print("finished without a failed check")
```

It prints:

```
Mass: 0.067 m0; temperature: 300 K
Barrier: 0.80 eV; forward bias: 0.40 V
Well width: 8.0 nm; confining step: 0.23 eV
Sheet density: 3.0e+11 cm^-2; permittivity: 12.9
Thermal energy kT: 25.85 meV
Prefactor A2: 0.02319 A m^-1 K^-1.5
A2*T^1.5: 120.48 A/m = 120.48 uA/um
Boltzmann factor: 3.636e-14
Saturation current: 4.380e-12 A/m = 4.380e-18 A/um
Forward current: 2.297e-05 A/m = 22.97 pA/um
Direct semiconductor flux / formula: 1.00000000
Direct metal flux / formula: 1.00000000
Direct net biased current / formula: 0.99999993
Density above barrier top: 2.631e-02 cm^-2
Injection speed: 1.039e+07 cm/s
Temperature exponent, 2D direct: 1.50000
Temperature exponent, 3D direct: 2.00000
3D Richardson constant: 8.052 A cm^-2 K^-2
Thermal wavelength: 16.63 nm
3D law times well width / 2D law: 0.481
Film 2000 nm, subband sum / 3D law: 0.9958
Film temperature exponent: 2.0021
Low barrier for statistics test: 20 meV
Low barrier, Fermi / Boltzmann current: 0.869
Tilted band test masses xx, xy, yy: 0.3, 0.15, 0.6 m0
Tilted band, flux / formula with M_yy: 1.000000
Tilted band, flux / formula with 1/W_yy: 1.0690
Fit range: 250 to 350 K
Barrier from J/T^1.5 plot: 0.80000 eV
Barrier from J/T^2 plot: 0.78730 eV
Barrier drift (rough): 0.20 meV/K
Drifting barrier, fitted intercept barrier: 0.8600 eV
Drifting barrier, prefactor multiplied by: 10.18
Well levels 1 and 2: 44.30, 162.93 meV
Level 1 mesh shift, 0.10 to 0.05 nm: 0.0098 meV
All levels / lowest subband current: 1.0119
Shift of that ratio, box 60 to 90 nm: 0.00137
Exponent with all levels, smaller box (grows with box size): 1.560
Fermi level minus subband bottom: -17.22 meV
Barrier top minus far subband bottom: 0.7828 eV
Fixed density, Fermi / Boltzmann current: 1.239
Nonparabolicity (rough): 0.6 1/eV
Nonparabolic / parabolic prefactor: 1.0375
Edge field: 0.0210 MV/cm
  image lowering: 15.33 meV
  current factor from lowering: 1.81
  further semiclassical factor, reflection at metal ignored: 1.052
Edge field: 0.1052 MV/cm
  image lowering: 34.27 meV
  current factor from lowering: 3.76
  further semiclassical factor, reflection at metal ignored: 1.851
Mobility (rough): 6000 cm2/Vs
Mean free path: 59.5 nm
Distance of kT drop, lower field without image force: 12.3 nm
Breakdown field (rough): 0.4 MV/cm
Higher edge field / breakdown field: 0.263
finished without a failed check
```
